# Heating of an isolated electron-hole plasma by vertical radiative recombination: test program

```python
# Result under test: vertical radiative recombination at a constant rate per
# doubly occupied k makes an isolated dilute electron-hole plasma obey
#     T = T0 * (N/N0)**(-1/2)
# N: density of electrons = density of holes; T: common temperature (energy).
# m_e, m_h: band masses; M = m_e + m_h; A0: recombination rate at one k when
# the electron and hole states there are both occupied.
# Atomic units are used internally; evolution times are in units of 1/A0.
# The evolution uses only distributions and balances, never the power law.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_CM = BOHR_M * 100
BOHR_ANGSTROM = BOHR_M * 1e10
KELVIN = const.k / const.e / HARTREE_EV      # one kelvin as an energy
SPHERE = {1: 2.0, 2: 2 * np.pi, 3: 4 * np.pi}


def evolve(density0, temp0, fraction, m_e, m_h, dim=3, weight=None,
           alpha=0.0, trap=0.0, auger=0.0, gap=0.0, points=240):
    """Lower the density to fraction*density0; return T, time, energy ratio.

    weight: relative emission rate as a function of pair kinetic energy
    alpha: nonparabolicity of the electron band
    trap: rate of average-energy pair removal, in units of A0
    auger: three-particle coefficient divided by A0; each event frees the gap
    """
    nodes, weights = np.polynomial.legendre.leggauss(points)
    k_max = np.sqrt(2 * max(m_e, m_h) * 200 * temp0)
    k = 0.5 * k_max * (nodes + 1)
    measure = (0.5 * k_max * weights * 2 * SPHERE[dim]
               * k**(dim - 1) / (2 * np.pi)**dim)
    kin_e = k**2 / (2 * m_e)
    if alpha > 0:
        kin_e = (np.sqrt(1 + 4 * alpha * kin_e) - 1) / (2 * alpha)
    kin_h = k**2 / (2 * m_h)
    pair = kin_e + kin_h
    emission = measure * (1.0 if weight is None else weight(pair))

    def start_level(kin):
        def mismatch(level):
            filled = np.sum(measure * expit(level - kin / temp0))
            return np.log(filled / density0)
        return brentq(mismatch, -60, 20, xtol=1e-13)

    def occupations(y):
        temp = np.exp(y[2])
        return expit(y[0] - kin_e / temp), expit(y[1] - kin_h / temp), temp

    def energy(y):
        f_e, f_h, _ = occupations(y)
        return np.sum(measure * (f_e * kin_e + f_h * kin_h))

    def slope(log_density, y):
        f_e, f_h, temp = occupations(y)
        n = density0 * np.exp(log_density)
        radiative = emission * f_e * f_h
        events = np.sum(radiative) + trap * n + auger * n**3
        loss = (np.sum(radiative * pair) + trap * energy(y)
                - auger * n**3 * gap)
        g_e = measure * f_e * (1 - f_e) / n
        g_h = measure * f_h * (1 - f_h) / n
        x_e, x_h = kin_e / temp, kin_h / temp
        matrix = np.array([
            [g_e.sum(), 0.0, g_e @ x_e],
            [0.0, g_h.sum(), g_h @ x_h],
            [g_e @ x_e, g_h @ x_h, g_e @ x_e**2 + g_h @ x_h**2]])
        change = np.linalg.solve(matrix, [1.0, 1.0, loss / events / temp])
        return [*change, -n / events]

    y0 = np.array([start_level(kin_e), start_level(kin_h),
                   np.log(temp0), 0.0])
    run = solve_ivp(slope, (0.0, np.log(fraction)), y0, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert run.success
    y1 = run.y[:, -1]
    for occupation in occupations(y1)[:2]:
        reached = np.sum(measure * occupation)
        assert abs(reached / (density0 * fraction) - 1) < 1e-6
    return np.exp(y1[2]), y1[3], energy(y1) / energy(y0)


def rate_coefficient(temp, m_e, m_h, dim=3):
    """Derived formula for B/A0."""
    return 0.5 * (2 * np.pi / ((m_e + m_h) * temp))**(dim / 2)


def dilute_moments(temp, m_e, m_h):
    """B/A0 and electron and hole energies removed per pair, by quadrature."""
    unit = np.sqrt(2 * temp)

    def integral(function):
        return quad(lambda s: s**2 * function(s), 0, 12,
                    epsabs=1e-13, epsrel=1e-11)[0]

    shell = 2 * unit**3 / (2 * np.pi**2)
    n_e = shell * integral(lambda s: np.exp(-s**2 / m_e))
    n_h = shell * integral(lambda s: np.exp(-s**2 / m_h))

    def both(s):
        return np.exp(-s**2 / m_e - s**2 / m_h)

    norm = integral(both)
    second = integral(lambda s: s**2 * both(s)) / norm
    return (shell * norm / (n_e * n_h),
            temp * second / m_e, temp * second / m_h)


# ---- model inputs: rough regime of GaAs-like light emitters ----
m_e, m_h = 0.1, 0.5
gap_ev, dielectric = 1.5, 12.0
T0_K, N0_cm3, fraction = 300.0, 1e16, 0.25
A0_per_s = 2e9
trap_lifetime_s, auger_cm6_s, lattice_time_s = 1e-6, 1e-30, 1e-12

M = m_e + m_h
mu = m_e * m_h / M
T0 = T0_K * KELVIN
N0 = N0_cm3 * BOHR_CM**3
gap = gap_ev / HARTREE_EV

# ---- temperature, energy and time laws in the dilute limit ----
worst_T = worst_time = worst_U = 0.0
for dim in (1, 2, 3):
    for masses in ((0.1, 0.5), (0.3, 0.3)):
        thin = 1e-7 * 2 * (masses[0] * T0 / (2 * np.pi))**(dim / 2)
        for part in (0.25, 0.1):
            temp, time, u_ratio = evolve(thin, T0, part, *masses, dim=dim)
            power = 1 + dim / 4
            law_time = ((part**(-power) - 1)
                        / (power * rate_coefficient(T0, *masses, dim) * thin))
            worst_T = max(worst_T, abs(temp / T0 * np.sqrt(part) - 1))
            worst_U = max(worst_U, abs(u_ratio / np.sqrt(part) - 1))
            worst_time = max(worst_time, abs(time / law_time - 1))
assert max(worst_T, worst_U, worst_time) < 2e-6

# ---- removal of average-energy pairs must leave T unchanged ----
thin = 1e-7 * 2 * (m_e * T0 / (2 * np.pi))**1.5
T_average, _, _ = evolve(thin, T0, fraction, m_e, m_h,
                         weight=lambda e: 0 * e, trap=1.0)
assert abs(T_average / T0 - 1) < 2e-6

# ---- rate coefficient and energy shares from direct quadrature ----
B_ratio, loss_e, loss_h = dilute_moments(T0, m_e, m_h)
assert abs(B_ratio / rate_coefficient(T0, m_e, m_h) - 1) < 1e-8
assert abs(loss_e / (1.5 * T0 * m_h / M) - 1) < 1e-8
assert abs(loss_h / (1.5 * T0 * m_e / M) - 1) < 1e-8

# ---- photon momentum: test the energy shift with an enlarged momentum ----
k_thermal = np.sqrt(2 * mu * T0)
q_test = 2 * k_thermal


def shifted_energy(s):
    k = s * k_thermal
    return k**2 / (2 * m_e) + (k - q_test)**2 / (2 * m_h)


norm_q = quad(lambda s: np.exp(-shifted_energy(s) / T0), -12, 12)[0]
mean_q = quad(lambda s: shifted_energy(s) / T0
              * np.exp(-shifted_energy(s) / T0), -12, 12)[0] / norm_q
assert abs(mean_q - (0.5 + q_test**2 / (2 * M * T0))) < 1e-7
q_photon = np.sqrt(dielectric) * gap * const.fine_structure
photon_shift = q_photon**2 / (2 * M)

# ---- weak heating against a lattice: integrate density and temperature ----
B0_cm3_s = B_ratio * A0_per_s * BOHR_CM**3
first_rate = B0_cm3_s * N0_cm3


def with_lattice(_, y):
    density, offset = y
    temp = T0 * (1 + offset)
    b, part_e, part_h = dilute_moments(temp, m_e, m_h)
    rate = b / B_ratio * first_rate * lattice_time_s * density
    heating = rate * (1 + offset) * (1 - (part_e + part_h) / (3 * temp))
    return [-rate * density, heating - offset]


lattice_run = solve_ivp(with_lattice, (0, 25), [1.0, 0.0],
                        rtol=1e-7, atol=1e-13)
assert lattice_run.success
offset_K = T0_K * lattice_run.y[1, -1]
offset_formula_K = T0_K * first_rate * lattice_time_s / 2
assert abs(offset_K / offset_formula_K - 1) < 1e-3

# ---- Coulomb correlation: potential of the screening cloud at a charge ----
kappa = np.sqrt(8 * np.pi * N0 / (dielectric * T0))
cloud = -kappa / dielectric * quad(lambda s: np.exp(-s), 0, np.inf)[0]
# The same integral as a Coulomb sum over thin shells of the cloud charge.
edges = np.linspace(0, 40, 40001)
enclosed = 1 - (1 + edges) * np.exp(-edges)
middles = 0.5 * (edges[1:] + edges[:-1])
shell_sum = -kappa / dielectric * np.sum(np.diff(enclosed) / middles)
assert abs(shell_sum / cloud - 1) < 1e-3
correlation_share = abs(cloud) / (3 * T0)    # two charges, half each

# ---- example and the sizes of neglected effects ----
T_law_K = T0_K * fraction**-0.5
T_half_K = T0_K * 0.5**-0.5
time_law_us = ((fraction**-1.75 - 1) / (1.75 * first_rate)) * 1e6
T_dilute, _, U_dilute = evolve(thin, T0, fraction, m_e, m_h)
rydberg = mu / (2 * dielectric**2)


def frequency_factor(pair_energy):
    return 1 + pair_energy / gap


def coulomb_factor(pair_energy):
    x = 2 * np.pi * np.sqrt(rydberg / pair_energy)
    return x / -np.expm1(-x)


alpha = (1 - m_e)**2 / gap
trap_ratio = 1 / (trap_lifetime_s * A0_per_s)
auger_ratio = auger_cm6_s / A0_per_s / BOHR_CM**6
variants = {
    "Fermi statistics only": {},
    "+ photon frequency factor": dict(weight=frequency_factor),
    "+ unscreened Coulomb factor": dict(weight=coulomb_factor),
    "+ nonparabolic electrons": dict(alpha=alpha),
    "+ traps": dict(trap=trap_ratio),
    "+ Auger": dict(auger=auger_ratio, gap=gap),
    "+ all five together": dict(
        weight=lambda e: frequency_factor(e) * coulomb_factor(e),
        alpha=alpha, trap=trap_ratio, auger=auger_ratio, gap=gap),
}
final_K = {}
grid_shift = 0.0
for name, options in variants.items():
    coarse = evolve(N0, T0, fraction, m_e, m_h, **options)[0] / KELVIN
    fine = evolve(N0, T0, fraction, m_e, m_h, points=360,
                  **options)[0] / KELVIN
    grid_shift = max(grid_shift, abs(fine - coarse))
    final_K[name] = fine
assert grid_shift < 0.05


def fugacity(density, temp):
    return density / (2 * (m_e * temp / (2 * np.pi))**1.5)


z_start = fugacity(N0, T0)
z_end = fugacity(N0 * fraction, T_dilute)
assert abs(z_end / z_start / fraction**1.75 - 1) < 1e-5

print("INPUTS (round model values)")
print(f"electron, hole mass: {m_e}, {m_h} electron masses")
print(f"gap: {gap_ev} eV; dielectric constant: {dielectric}")
print(f"initial temperature: {T0_K:.0f} K")
print(f"initial density: {N0_cm3:.1e} cm^-3")
print(f"final/initial density: {fraction}")
print(f"A0: {A0_per_s:.1e} s^-1")
print(f"trap lifetime: {trap_lifetime_s:.1e} s")
print(f"Auger coefficient: {auger_cm6_s:.1e} cm^6/s")
print(f"lattice relaxation time: {lattice_time_s:.1e} s")
print("IDEAL PLASMA")
print(f"initial kT: {T0 * HARTREE_EV:.5f} eV")
print(f"average pair energy 3kT: {3 * T0 * HARTREE_EV:.5f} eV")
print(f"removed pair energy: {(loss_e + loss_h) * HARTREE_EV:.5f} eV")
print(f"  electron part: {loss_e * HARTREE_EV:.5f} eV")
print(f"  hole part: {loss_h * HARTREE_EV:.5f} eV")
print(f"initial B: {B0_cm3_s:.3e} cm^3/s")
print(f"initial rate B0*N0: {first_rate:.3e} s^-1")
print(f"temperature at half density: {T_half_K:.1f} K")
print(f"final temperature, law: {T_law_K:.1f} K")
print(f"final temperature, dilute run: {T_dilute / KELVIN:.3f} K")
print(f"final kT: {T_dilute * HARTREE_EV:.5f} eV")
print(f"final density: {N0_cm3 * fraction:.2e} cm^-3")
print(f"final density: {N0 * fraction / BOHR_ANGSTROM**3:.2e} A^-3")
print(f"final/initial kinetic energy: {U_dilute:.5f}")
print(f"elapsed time: {time_law_us:.3f} microseconds")
print(f"electron fugacity, start: {z_start:.5f}")
print(f"electron fugacity, end: {z_end:.6f}")
print(f"average-energy removal, final T: {T_average / KELVIN:.3f} K")
print("FINAL TEMPERATURE WITH NEGLECTED EFFECTS")
for name, value in final_K.items():
    print(f"{name}: {value:.1f} K")
print(f"largest k-grid shift: {grid_shift:.1e} K")
print("OTHER NEGLECTED EFFECTS")
print(f"exciton binding energy: {rydberg * HARTREE_EV:.5f} eV")
print(f"photon momentum energy: {photon_shift * HARTREE_EV:.2e} eV")
print(f"initial |correlation|/kinetic energy: {100 * correlation_share:.2f} %")
print(f"heating offset with lattice: {offset_K:.2e} K")
print(f"lattice rate / B0*N0: {1 / (lattice_time_s * first_rate):.2e}")
print("LARGEST RELATIVE ERRORS OF THE LAWS (dilute runs)")
print(f"temperature: {worst_T:.1e}")
print(f"kinetic energy: {worst_U:.1e}")
print(f"time: {worst_time:.1e}")
print("all assertions hold")
```

Printed output:

```
INPUTS (round model values)
electron, hole mass: 0.1, 0.5 electron masses
gap: 1.5 eV; dielectric constant: 12.0
initial temperature: 300 K
initial density: 1.0e+16 cm^-3
final/initial density: 0.25
A0: 2.0e+09 s^-1
trap lifetime: 1.0e-06 s
Auger coefficient: 1.0e-30 cm^6/s
lattice relaxation time: 1.0e-12 s
IDEAL PLASMA
initial kT: 0.02585 eV
average pair energy 3kT: 0.07756 eV
removed pair energy: 0.03878 eV
  electron part: 0.03231 eV
  hole part: 0.00646 eV
initial B: 1.715e-10 cm^3/s
initial rate B0*N0: 1.715e+06 s^-1
temperature at half density: 424.3 K
final temperature, law: 600.0 K
final temperature, dilute run: 600.000 K
final kT: 0.05170 eV
final density: 2.50e+15 cm^-3
final density: 2.50e-09 A^-3
final/initial kinetic energy: 0.50000
elapsed time: 3.437 microseconds
electron fugacity, start: 0.01260
electron fugacity, end: 0.001114
average-energy removal, final T: 300.000 K
FINAL TEMPERATURE WITH NEGLECTED EFFECTS
Fermi statistics only: 600.5 K
+ photon frequency factor: 590.7 K
+ unscreened Coulomb factor: 728.4 K
+ nonparabolic electrons: 588.1 K
+ traps: 398.0 K
+ Auger: 601.1 K
+ all five together: 518.4 K
largest k-grid shift: 3.9e-10 K
OTHER NEGLECTED EFFECTS
exciton binding energy: 0.00787 eV
photon momentum energy: 4.40e-05 eV
initial |correlation|/kinetic energy: 5.28 %
heating offset with lattice: 2.57e-04 K
lattice rate / B0*N0: 5.83e+05
LARGEST RELATIVE ERRORS OF THE LAWS (dilute runs)
temperature: 2.6e-08
kinetic energy: 7.2e-09
time: 2.3e-08
all assertions hold
```
